# Why a sinusoidally heated thermistor has a tangentially pinched current–voltage loop: a numerical check

```python
"""
Result under test: an NTC thermistor carrying I = I0 sin(w t) has a steady
state whose resistance repeats every half cycle. The two branches of its
V(I) loop therefore share one slope R(T(0)) at the origin, and they touch
there without crossing, with gap  2 R'(0) I^2 / (I0 w)  to leading order.

Model: V = R(T) I,  R(T) = R0 exp(B (1/T - 1/T0)),
       C dT/dt = I^2 R(T) - G (T - T0),  tau = C/G,  period P = 2 pi / w.
T: bead temperature, T0: surroundings, C: heat capacity, G: heat loss per K.
SI units inside the program; converted only for printing.
"""
import math
import numpy as np
from scipy.integrate import solve_ivp, trapezoid
from scipy.constants import k as k_boltzmann, sigma as stefan_boltzmann

R0, B, T0 = 2000.0, 3500.0, 298.15
G, C = 0.7e-3, 3.5e-3
I0, frequency = 5e-3, 0.05
tau = C / G
P = 1 / frequency
omega = 2 * math.pi * frequency
OPTIONS = dict(method="DOP853", rtol=1e-11, atol=1e-11)


def resistance(T):
    return R0 * np.exp(B * (1 / T - 1 / T0))


def sine(period):
    return lambda t: I0 * np.sin(2 * np.pi * t / period)


def bead_rate(current, loss=lambda T: G):
    def rate(t, y):
        T = y[0]
        return [(current(t)**2 * resistance(T) - loss(T) * (T - T0)) / C]
    return rate


def steady_temperature(rate, period, size=1):
    """Run until transients die, then return T(t) for -period <= t <= period.
    Nothing is assumed about how often the temperature repeats."""
    cycles = math.ceil(30 * tau / period) + 1
    settled = solve_ivp(rate, (-(cycles + 1) * period, -period), [T0] * size,
                        max_step=period / 50, **OPTIONS).y[:, -1]
    dense = solve_ivp(rate, (-period, period), settled, dense_output=True,
                      max_step=period / 200, **OPTIONS).sol
    return lambda t: dense(t)[0]


def loop_slope(current, temperature, t, step):
    """dV/dI from finite differences of the two measured quantities."""
    def voltage(s):
        return resistance(temperature(s)) * current(s)
    return ((voltage(t + step) - voltage(t - step))
            / (current(t + step) - current(t - step)))


def branch_gap(current, temperature, t, period):
    """V on the rising-current branch minus V on the falling one, equal I."""
    other = period / 2 - t
    return (resistance(temperature(t)) * current(t)
            - resistance(temperature(other)) * current(other))


def resistance_rate_at_zero(T):
    return resistance(T) * B / T**2 * (T - T0) / tau


# Half-cycle map: order preserving and contracting on the trapping interval
T_bound = T0 + I0**2 * R0 / G
starts = np.linspace(T0, T_bound, 6)
ends = np.array([solve_ivp(bead_rate(sine(P)), (0, P / 2), [x],
                           **OPTIONS).y[0, -1] for x in starts])
shrink = np.diff(ends) / np.diff(starts)
assert np.all(shrink > 0)
assert np.all(shrink < math.exp(-P / (2 * tau)))
assert ends.min() > T0 and ends.max() < T_bound

# Steady state, slopes, contact law and absence of crossing, three frequencies
results = {}
for f in (0.01, frequency, 0.5):
    period = 1 / f
    current = sine(period)
    temperature = steady_temperature(bead_rate(current), period)
    times = np.linspace(0, period / 2, 401)
    full_error = np.max(np.abs(temperature(times) - temperature(times - period)))
    half_error = np.max(np.abs(temperature(times)
                               - temperature(times - period / 2)))
    # 1e-6 K allows for accumulated integration and interpolation error
    assert full_error < 1e-6 and half_error < 1e-6
    slope_up = loop_slope(current, temperature, 0.0, 1e-4 * period)
    slope_down = loop_slope(current, temperature, period / 2, 1e-4 * period)
    R_zero = resistance(temperature(0.0))
    assert abs(slope_up / R_zero - 1) < 1e-5
    assert abs(slope_down / slope_up - 1) < 1e-6
    coefficient = (2 * resistance_rate_at_zero(temperature(0.0))
                   / (I0 * 2 * math.pi * f))
    for t in (5e-4 * period, -5e-4 * period):
        measured = branch_gap(current, temperature, t, period) / current(t)**2
        # tolerance covers the next term of the expansion in t
        assert abs(measured / coefficient - 1) < 2e-3
    inner = np.linspace(0.002, 0.248, 300) * period
    assert np.all(branch_gap(current, temperature, inner, period) > 0)
    assert np.all(branch_gap(current, temperature, -inner, period) > 0)
    results[f] = (temperature, half_error, slope_up, slope_down, coefficient)

temperature, half_error, slope_up, slope_down, coefficient = results[frequency]
current = sine(P)
T_zero = float(temperature(0.0))
R_zero = float(resistance(T_zero))
R_rate = resistance_rate_at_zero(T_zero)
cycle = np.linspace(0, P, 4001)
T_cycle = temperature(cycle)
I_cycle = current(cycle)
V_cycle = resistance(T_cycle) * I_cycle
area_right = trapezoid(V_cycle[:2001], I_cycle[:2001])
area_left = trapezoid(V_cycle[2000:], I_cycle[2000:])
assert area_right > 0 and abs(area_left / area_right - 1) < 1e-5

# Controls: drives or times for which the half-cycle repetition is absent
def with_harmonic(t):
    return I0 * (np.sin(omega * t) + 0.1 * np.sin(2 * omega * t))


T_harmonic = steady_temperature(bead_rate(with_harmonic), P)
harmonic_slopes = [loop_slope(with_harmonic, T_harmonic, t, 1e-4 * P)
                   for t in (0.0, P / 2)]
for t, slope in zip((0.0, P / 2), harmonic_slopes):
    assert abs(slope / resistance(T_harmonic(t)) - 1) < 1e-5
assert abs(harmonic_slopes[1] / harmonic_slopes[0] - 1) > 0.01

offset = 0.01


def with_offset(t):
    return I0 * (np.sin(omega * t) + offset)


T_offset = steady_temperature(bead_rate(with_offset), P)
shift = math.asin(offset) / omega
offset_slopes = [loop_slope(with_offset, T_offset, t, 1e-4 * P)
                 for t in (-shift, P / 2 + shift)]
assert abs(offset_slopes[1] / offset_slopes[0] - 1) > 1e-4
first_half_end = ends[0]
assert abs(resistance(first_half_end) / R0 - 1) > 0.01

# Neglected effects, sized with rough material values
radius, k_ceramic = 0.65e-3, 2.0
peak_power = np.max(V_cycle * I_cycle)
inner_difference = peak_power / (8 * math.pi * radius * k_ceramic)
radiation_share = 4 * 0.9 * stefan_boltzmann * T0**3 * 4 * math.pi * radius**2 / G
loss_growth = 0.003
T_growing = steady_temperature(
    bead_rate(current, lambda T: G * (1 + loss_growth * (T - T0))), P)
R_growing = float(resistance(T_growing(0.0)))
growing_half_error = abs(T_growing(P / 2) - T_growing(0.0))
assert growing_half_error < 1e-6

link = 8 * math.pi * radius * k_ceramic


def core_shell_rate(t, y):
    core, shell = y
    flow = link * (core - shell)
    return [(current(t)**2 * resistance(core) - flow) / (C / 2),
            (flow - G * (shell - T0)) / (C / 2)]


T_core = steady_temperature(core_shell_rate, P, size=2)
core_half_error = abs(T_core(P / 2) - T_core(0.0))
assert core_half_error < 1e-6
R_core = float(resistance(T_core(0.0)))

seebeck, lead_difference = 0.5e-3, 0.1
stray_capacitance = 10e-12
pinch_opening = stray_capacitance * R_zero**2 * omega * I0
johnson = math.sqrt(4 * k_boltzmann * T_zero * R_zero * 1.0)
T_fluctuation = math.sqrt(k_boltzmann * T_zero**2 / C)
merge_current = math.sqrt(johnson / coefficient)

print(f"R0 = {R0:.0f} ohm, B = {B:.0f} K, T0 = {T0:.2f} K")
print(f"G = {G*1e3:.2f} mW/K, C = {C*1e3:.2f} mJ/K, tau = {tau:.2f} s")
print(f"I0 = {I0*1e3:.1f} mA, f = {frequency:.2f} Hz, P = {P:.1f} s")
print(f"omega = {omega:.5f} rad/s")
print(f"upper bound on temperature = {T_bound:.2f} K")
print(f"half-cycle shrink factor, range = {shrink.min():.4f} to {shrink.max():.4f}")
print(f"bound exp(-P/(2 tau)) = {math.exp(-P/(2*tau)):.4f}")
print(f"steady T, lowest and highest = {T_cycle.min():.2f}, {T_cycle.max():.2f} K")
print(f"largest |T(t+P/2)-T(t)| = {half_error:.1e} K")
print(f"T at zero current = {T_zero:.3f} K")
print(f"R at zero current = {R_zero:.2f} ohm")
print(f"slope at origin, rising I = {slope_up:.2f} ohm")
print(f"slope at origin, falling I = {slope_down:.2f} ohm")
print(f"dR/dt at zero current = {R_rate:.2f} ohm/s")
print(f"gap coefficient 2R'/(I0 omega) = {coefficient*1e-3:.2f} mV/mA^2")
for I_mA in (-1.0, 0.5, 1.0, 2.0):
    t = math.asin(I_mA * 1e-3 / I0) / omega
    gap = branch_gap(current, temperature, t, P)
    print(f"gap at {I_mA:.1f} mA: loop {gap*1e3:.2f} mV, "
          f"leading term {coefficient*(I_mA*1e-3)**2*1e3:.2f} mV")
print(f"largest |V| on loop = {np.max(np.abs(V_cycle)):.3f} V")
print(f"signed lobe areas, I>0 and I<0 = {area_right*1e3:.4f}, {area_left*1e3:.4f} mW")
for f in (0.01, 0.5):
    print(f"f = {f:.2f} Hz: slope = {results[f][2]:.2f} ohm, "
          f"gap coefficient = {results[f][4]*1e-3:.2f} mV/mA^2")
print(f"10% second harmonic: slopes = {harmonic_slopes[0]:.2f}, "
      f"{harmonic_slopes[1]:.2f} ohm")
print(f"1% current offset: slopes = {offset_slopes[0]:.2f}, "
      f"{offset_slopes[1]:.2f} ohm")
print(f"first cycle from T0: slopes = {R0:.2f}, "
      f"{resistance(first_half_end):.2f} ohm")
print(f"bead radius = {radius*1e3:.2f} mm, conductivity = {k_ceramic:.1f} W/(m K)")
print(f"peak power = {peak_power*1e3:.2f} mW")
print(f"centre-to-surface difference at peak = {inner_difference:.2f} K")
print(f"radiation share of G (emissivity 0.9) = {radiation_share*100:.1f} %")
print(f"G rising {loss_growth*100:.1f} %/K: slope = {R_growing:.2f} ohm")
print(f"core-and-shell bead: slope = {R_core:.2f} ohm")
print(f"core-and-shell |T(P/2)-T(0)| = {core_half_error:.1e} K")
print(f"thermoelectric shift ({seebeck*1e3:.1f} mV/K, {lead_difference:.1f} K) = "
      f"{seebeck*lead_difference*1e3:.3f} mV")
print(f"|V| at I=0 from {stray_capacitance*1e12:.0f} pF stray = "
      f"{pinch_opening*1e9:.2f} nV")
print(f"Johnson noise in 1 Hz = {johnson*1e9:.2f} nV")
print(f"current where gap equals that noise = {merge_current*1e6:.2f} uA")
print(f"rms temperature fluctuation, equilibrium estimate = {T_fluctuation*1e9:.1f} nK")
print(f"resulting rms resistance change = "
      f"{R_zero*B/T_zero**2*T_fluctuation*1e6:.2f} micro-ohm")
print("OK")
```

It prints:

```
R0 = 2000 ohm, B = 3500 K, T0 = 298.15 K
G = 0.70 mW/K, C = 3.50 mJ/K, tau = 5.00 s
I0 = 5.0 mA, f = 0.05 Hz, P = 20.0 s
omega = 0.31416 rad/s
upper bound on temperature = 369.58 K
half-cycle shrink factor, range = 0.0345 to 0.0649
bound exp(-P/(2 tau)) = 0.1353
steady T, lowest and highest = 310.50, 320.95 K
largest |T(t+P/2)-T(t)| = 5.7e-14 K
T at zero current = 313.763 K
R at zero current = 1115.18 ohm
slope at origin, rising I = 1115.18 ohm
slope at origin, falling I = 1115.18 ohm
dR/dt at zero current = 123.80 ohm/s
gap coefficient 2R'/(I0 omega) = 157.63 mV/mA^2
gap at -1.0 mA: loop 153.07 mV, leading term 157.63 mV
gap at 0.5 mA: loop 39.12 mV, leading term 39.41 mV
gap at 1.0 mA: loop 153.07 mV, leading term 157.63 mV
gap at 2.0 mA: loop 555.77 mV, leading term 630.51 mV
largest |V| on loop = 5.006 V
signed lobe areas, I>0 and I<0 = 3.3263, 3.3263 mW
f = 0.01 Hz: slope = 1643.60 ohm, gap coefficient = 403.84 mV/mA^2
f = 0.50 Hz: slope = 1019.56 ohm, gap coefficient = 16.49 mV/mA^2
10% second harmonic: slopes = 1073.60, 1151.96 ohm
1% current offset: slopes = 1120.56, 1109.86 ohm
first cycle from T0: slopes = 2000.00, 1136.99 ohm
bead radius = 0.65 mm, conductivity = 2.0 W/(m K)
peak power = 24.23 mW
centre-to-surface difference at peak = 0.74 K
radiation share of G (emissivity 0.9) = 4.1 %
G rising 0.3 %/K: slope = 1145.15 ohm
core-and-shell bead: slope = 1110.00 ohm
core-and-shell |T(P/2)-T(0)| = 1.1e-10 K
thermoelectric shift (0.5 mV/K, 0.1 K) = 0.050 mV
|V| at I=0 from 10 pF stray = 19.53 nV
Johnson noise in 1 Hz = 4.40 nV
current where gap equals that noise = 0.17 uA
rms temperature fluctuation, equilibrium estimate = 19.7 nK
resulting rms resistance change = 0.78 micro-ohm
OK
```
